# Diamagnetic and paramagnetic shielding: the split depends on the gauge origin

In nonrelativistic theory, and at the equilibrium geometry, an absolute NMR shielding can be obtained by taking the paramagnetic part from a spin-rotation constant and adding a calculated diamagnetic part. The diamagnetic part is a ground-state expectation value and is easy to compute, but its formula contains an origin that has to be chosen. In the model molecule below, the nucleus itself as origin gives a total of 13.147 ppm. The centre of mass, combined with the same paramagnetic number, gives 7.807 ppm. The second total is wrong by 41% of the correct one, although each of its two terms is a correctly evaluated "diamagnetic" or "paramagnetic" shielding. They belong to different origins.

The belief behind such a mixture is that the two parts are separate physical quantities. One molecule is enough to refute it.

## The two parts and their origin

Let the nuclei be fixed and let the electrons, of charge $-e$ and mass $m$, be in a nondegenerate state $|0\rangle$ of energy $E_0$. The treatment is nonrelativistic. Electron spin gives no contribution in a closed shell, and it is left out of the one-electron model used below.

A uniform field $\mathbf B$ and the magnetic moment $\boldsymbol\mu$ of nucleus $N$ have the vector potentials

$$\mathbf A_O=\tfrac12\mathbf B\times\mathbf r_O,\qquad \mathbf A_N=\frac{\mu_0}{4\pi}\frac{\boldsymbol\mu\times\mathbf r_N}{r_N^3},$$

where $\mathbf r_O=\mathbf r-\mathbf R_O$ and $\mathbf r_N=\mathbf r-\mathbf R_N$. The point $\mathbf R_O$ is the gauge origin. Moving it adds a constant vector to $\mathbf A_O$ and leaves $\mathbf B=\nabla\times\mathbf A_O$ unchanged.

Both potentials have zero divergence, so $(\mathbf p+e\mathbf A)^2/2m$ contains the linear term $(e/m)\mathbf A\cdot\mathbf p$. With $(\mathbf B\times\mathbf r_O)\cdot\mathbf p=\mathbf B\cdot(\mathbf r_O\times\mathbf p)$, and the same rearrangement for $\boldsymbol\mu$, the linear terms are

$$H_B=\frac{e}{2m}\mathbf B\cdot\mathbf L_O,\qquad H_\mu=\frac{\mu_0e}{4\pi m}\,\boldsymbol\mu\cdot\boldsymbol\Lambda,\qquad \boldsymbol\Lambda=\sum_i\frac{\mathbf r_{iN}\times\mathbf p_i}{r_{iN}^3}.$$

Here $\mathbf L_O$ is the total electronic angular momentum about $O$. The square of $\mathbf A$ gives one term containing both fields, $(e^2/m)\mathbf A_O\cdot\mathbf A_N$ for each electron.

The shielding tensor $\sigma$ is defined by the energy $\boldsymbol\mu\cdot\sigma\cdot\mathbf B$, so the nucleus feels $(1-\sigma)\mathbf B$. Define the length $r_e=\mu_0e^2/(4\pi m)=2.818$ fm. The mixed term, with

$$(\mathbf B\times\mathbf r_O)\cdot(\boldsymbol\mu\times\mathbf r_N)=(\mathbf B\cdot\boldsymbol\mu)(\mathbf r_O\cdot\mathbf r_N)-(\mathbf B\cdot\mathbf r_N)(\mathbf r_O\cdot\boldsymbol\mu),$$

gives the diamagnetic part in first order:

$$\sigma^d_{\alpha\beta}(O)=\frac{r_e}{2}\Big\langle\sum_i\frac{\delta_{\alpha\beta}\,\mathbf r_{iO}\cdot\mathbf r_{iN}-r_{iO,\alpha}r_{iN,\beta}}{r_{iN}^3}\Big\rangle .\tag{1}$$

The linear terms give the paramagnetic part in second order. The product of their prefactors is $\mu_0e^2/(8\pi m^2)=r_e/2m$, and therefore

$$\sigma^p_{\alpha\beta}(O)=-\frac{r_e}{2m}\,2\,\mathrm{Re}\sum_{n\neq0}\frac{\langle0|\Lambda_\alpha|n\rangle\langle n|L_{O,\beta}|0\rangle}{E_n-E_0}.\tag{2}$$

Both expressions contain $O$. The isotropic shielding is one third of the trace. The trace of the numerator in (1) is $3\,\mathbf r_O\cdot\mathbf r_N-\mathbf r_O\cdot\mathbf r_N=2\,\mathbf r_O\cdot\mathbf r_N$, so

$$\sigma^d_{\rm iso}(O)=\frac{r_e}{3}\Big\langle\sum_i\frac{\mathbf r_{iO}\cdot\mathbf r_{iN}}{r_{iN}^3}\Big\rangle.\tag{3}$$

## The counter-example

One electron moves in the field of two point charges, $Z_Ae$ with $Z_A=1$ and $Z_Be$ with $Z_B=0.9$. These are model parameters. The ground state was computed in prolate spheroidal coordinates, with a basis of polynomials times an exponential. The minimum of the electronic energy plus the repulsion of the two charges lies at $R=105.54$ pm.

The nucleus of interest is $A$. The $z$ axis points from $A$ to $B$, and the gauge origin lies on it at distance $d$ from $A$, positive towards $B$. Then $\mathbf r_O=\mathbf r_A-d\,\hat{\mathbf z}$, and (3) becomes

$$\sigma^d_{\rm iso}(d)=\sigma^d_{\rm iso}(0)-\frac{r_e}{3}F\,d,\qquad F=\Big\langle\frac{z_A}{r_A^3}\Big\rangle .$$

Quadrature over the electron density gives $\sigma^d_{\rm iso}(0)=15.962$ ppm and $F=8.0794\times10^{-5}\ \mathrm{pm^{-2}}$. The slope is

$$\frac{r_eF}{3}=\frac{(2.81794\times10^{-3}\ \mathrm{pm})(8.0794\times10^{-5}\ \mathrm{pm^{-2}})}{3}=0.07589\ \text{ppm/pm}.$$

The diamagnetic part is thus a straight line in $d$ with nonzero slope, and it takes every real value. It vanishes at $d=15.962/0.07589=210.3$ pm. It equals 100 ppm at $d=(15.962-100)/0.07589=-1107$ pm, far outside the molecule on the side away from $B$.

For the paramagnetic part, the sum over states in (2) was replaced by the equivalent linear equation for the first-order wave function, solved in the same kind of basis. This was done separately for each origin. The component along the axis vanishes because $L_z|0\rangle=0$, so the isotropic value is two thirds of the perpendicular one. The results in ppm are:

| Origin | $d$ (pm) | $\sigma^d_{\rm iso}$ | $\sigma^p_{\rm iso}$ | Sum |
|---|---|---|---|---|
| $A$ | 0 | 15.962 | −2.815 | 13.147 |
| $\sigma^p=0$ | 37.1 | 13.147 | 0 | 13.147 |
| $B$ | 105.5 | 7.952 | 5.195 | 13.147 |
| $\sigma^d=0$ | 210.3 | 0 | 13.147 | 13.147 |
| $\sigma^d=100$ | −1107 | 100.000 | −86.853 | 13.147 |

The same electron in the same field is shielded "purely diamagnetically" in the second row and "purely paramagnetically" in the fourth, as far as the isotropic value goes. In the fourth row the diamagnetic components cancel only in the mean: the component along the axis has no paramagnetic part and, by (4) below, does not move with the origin. Even the sign of the isotropic paramagnetic part changes between $A$ and $B$. No experiment that measures the shielding can choose between the rows, because they describe the same magnetic field. The sum alone is independent of the origin; each isotropic part in the table has a definite value only once the origin has been specified.

## The general statement

Let $\mathbf d=\mathbf R_O-\mathbf R_N$ and

$$\mathbf F=\Big\langle\sum_i\frac{\mathbf r_{iN}}{r_{iN}^3}\Big\rangle .$$

For an exact nondegenerate state of $H_0=\sum_i p_i^2/2m+V$, where $V$ depends on positions alone, a shift of the origin from $N$ to $O$ changes the two parts by

$$\Delta\sigma^d_{\alpha\beta}=-\frac{r_e}{2}\left(\delta_{\alpha\beta}\,\mathbf d\cdot\mathbf F-d_\alpha F_\beta\right)=-\Delta\sigma^p_{\alpha\beta}.\tag{4}$$

Consequently the isotropic diamagnetic part can be given any real value by a shift of origin if and only if $\mathbf F\neq0$.

**Diamagnetic part.** Insert $\mathbf r_{iO}=\mathbf r_{iN}-\mathbf d$ in (1). The terms containing $\mathbf d$ are $-\delta_{\alpha\beta}\,\mathbf d\cdot\mathbf r_{iN}+d_\alpha r_{iN,\beta}$, divided by $r_{iN}^3$. Their expectation value is the first expression in (4).

**Paramagnetic part.** With $\mathbf P=\sum_i\mathbf p_i$, the angular momentum changes to $\mathbf L_O=\mathbf L_N-\mathbf d\times\mathbf P$. The minus sign cancels the one in front of (2):

$$\Delta\sigma^p_{\alpha\beta}=\frac{r_e}{2m}\,\epsilon_{\beta\gamma\delta}d_\gamma\;2\,\mathrm{Re}\sum_{n\neq0}\frac{\langle0|\Lambda_\alpha|n\rangle\langle n|P_\delta|0\rangle}{E_n-E_0}.$$

Repeated indices are summed. Let $\mathbf D=\sum_i\mathbf r_i$. Since $V$ commutes with positions, $[H_0,D_\delta]=-i\hbar P_\delta/m$, or $P_\delta=(im/\hbar)[H_0,D_\delta]$. Its matrix element is

$$\langle n|P_\delta|0\rangle=\frac{im}{\hbar}(E_n-E_0)\langle n|D_\delta|0\rangle .$$

The energy denominator cancels. The term $n=0$ may now be added to the sum: $\langle0|\Lambda_\alpha|0\rangle\langle0|D_\delta|0\rangle$ is real, so after multiplication by $i$ it has no real part. The complete sum over $n$ is the identity, which leaves

$$2\,\mathrm{Re}\left(\frac{im}{\hbar}\langle\Lambda_\alpha D_\delta\rangle\right)=\frac{im}{\hbar}\langle\Lambda_\alpha D_\delta-D_\delta\Lambda_\alpha\rangle .$$

For one electron $(\mathbf r_N\times\mathbf p)_\alpha=\epsilon_{\alpha\mu\nu}r_{N,\mu}p_\nu$ and $[p_\nu,r_\delta]=-i\hbar\delta_{\nu\delta}$. Hence $[\Lambda_\alpha,D_\delta]=-i\hbar\,\epsilon_{\alpha\mu\delta}\sum_i r_{iN,\mu}/r_{iN}^3$, and the right-hand side equals $m\,\epsilon_{\alpha\mu\delta}F_\mu$. It follows that

$$\Delta\sigma^p_{\alpha\beta}=\frac{r_e}{2}\,\epsilon_{\beta\gamma\delta}\epsilon_{\alpha\mu\delta}\,d_\gamma F_\mu=\frac{r_e}{2}\left(\delta_{\alpha\beta}\,\mathbf d\cdot\mathbf F-d_\alpha F_\beta\right),$$

where $\epsilon_{\beta\gamma\delta}\epsilon_{\alpha\mu\delta}=\delta_{\beta\alpha}\delta_{\gamma\mu}-\delta_{\beta\mu}\delta_{\gamma\alpha}$ was used. This is the opposite of the diamagnetic change.

**Any isotropic split.** One third of the trace of (4) is $\Delta\sigma^d_{\rm iso}=-(r_e/3)\,\mathbf d\cdot\mathbf F$. If $\mathbf F\neq0$, a wanted value $s$ is reached with

$$\mathbf d=\frac{3\,[\sigma^d_{\rm iso}(N)-s]}{r_e}\,\frac{\mathbf F}{F^2}.$$

If $\mathbf F=0$, equation (4) vanishes for every $\mathbf d$, and the split does not move. $\blacksquare$

The condition has a simple meaning: $e\mathbf F/(4\pi\varepsilon_0)$ is the electric field of the electrons at the nucleus. It vanishes in a spherical atom. For one electron in the ground state around a unit charge, $\langle1/r\rangle=1/a_0$, with $a_0$ the Bohr radius. Equation (3) then gives $r_e/(3a_0)=17.75$ ppm for every origin. The paramagnetic part is zero for every origin, because it is zero at $N$, where $\mathbf L_N|0\rangle=0$, and does not change. "Any split can be produced" is therefore false for such an atom. It is also too strong for the full tensor, since the three components of $\mathbf d$ cannot set nine tensor components at will.

The proof used a complete set of states and the commutator relation for $\mathbf P$. In a finite basis neither is guaranteed. The two changes then need not cancel, and the calculated total can depend on the origin. Such a dependence is an error of the calculation.

## The origin that belongs to spin-rotation data

A rotating molecule produces a magnetic field at its nuclei without any external magnet. Let it turn with a small angular velocity $\boldsymbol\omega$, and work to first order in $\boldsymbol\omega$ and to leading order in the ratio of electron to nuclear mass.

A rigid motion about the centre of mass $C$ has the velocity field

$$\boldsymbol\omega\times(\mathbf r-\mathbf R_C)=\mathbf v_N+\boldsymbol\omega\times(\mathbf r-\mathbf R_N),$$

where $\mathbf v_N$ is the velocity of $N$. In the inertial frame that moves with $\mathbf v_N$, the molecule turns about $N$. The acceleration of $N$ is of second order in $\boldsymbol\omega$ and is dropped.

The electronic Hamiltonian in this frame is $UH_0U^\dagger$ with $U=\exp(-i\,\boldsymbol\omega\cdot\mathbf L_N t/\hbar)$. Writing the state as $U|\Phi\rangle$ in the Schrödinger equation gives

$$i\hbar\,\partial_t|\Phi\rangle=(H_0-\boldsymbol\omega\cdot\mathbf L_N)|\Phi\rangle .$$

A magnetic field with its gauge origin at $N$ adds $+(e/2m)\mathbf B\cdot\mathbf L_N$ instead. The two perturbations coincide if $\mathbf B$ is replaced by $-(2m/e)\boldsymbol\omega$. In the magnetic case, the response of $\boldsymbol\Lambda$ produces the field $-\sigma^p(N)\mathbf B$ at the nucleus. In the rotating molecule the electrons therefore produce $+(2m/e)\sigma^p(N)\boldsymbol\omega$. There is no diamagnetic counterpart, because no external vector potential is present.

The other nuclei contribute as moving charges. Nucleus $M$, at $\mathbf R=\mathbf R_M-\mathbf R_N$ with velocity $\boldsymbol\omega\times\mathbf R$, gives $(\mu_0Z_Me/4\pi)\,\mathbf R\times(\boldsymbol\omega\times\mathbf R)/R^3$. The field at $N$ is thus $\mathcal B\boldsymbol\omega$ with

$$\mathcal B=\frac{2m}{e}\,\sigma^p(N)+\frac{\mu_0e}{4\pi}\sum_{M\neq N}Z_M\frac{R^2\,1-\mathbf R\mathbf R^{T}}{R^3}.\tag{5}$$

For a linear molecule with moment of inertia $\mathcal I$, the rotation is perpendicular to the axis and $\boldsymbol\omega=\hbar\mathbf J/\mathcal I$. A nucleus with gyromagnetic ratio $\gamma$ has the energy $-\gamma\hbar\,\mathbf I\cdot\mathcal B\boldsymbol\omega$, with dimensionless $\mathbf I$ and $\mathbf J$. Writing it as $hC\,\mathbf I\cdot\mathbf J$ defines the spin-rotation constant

$$C=-\frac{\gamma\hbar\,\mathcal B_\perp}{2\pi\mathcal I}.$$

Multiplying the perpendicular part of (5) by $e/2m$ and solving for the shielding gives

$$\sigma^p_\perp(N)=\frac{e}{2m}\mathcal B_\perp-\frac{r_e}{2}\sum_{M\neq N}\frac{Z_M}{R},\qquad \mathcal B_\perp=-\frac{2\pi\mathcal I C}{\gamma\hbar}.\tag{6}$$

The origin in this relation is the nucleus whose spin-rotation constant is used. The diamagnetic part added to it must have the same origin.

In the model, let the masses of $A$ and $B$ be 2000 and 4000 electron masses, and let $\gamma=10^8\ \mathrm{rad\,s^{-1}\,T^{-1}}$. Then $\mathcal I=1.3530\times10^{-47}\ \mathrm{kg\,m^2}$. The electrons contribute $-4.801\times10^{-17}$ T s to $\mathcal B_\perp$ and nucleus $B$ contributes $13.662\times10^{-17}$ T s. Their sum, $8.861\times10^{-17}$ T s, corresponds to $C=-10.99$ kHz. Read backwards, this constant gives $(e/2m)\mathcal B_\perp=7.792$ ppm. The nuclear term is $r_eZ_B/2R=12.015$ ppm, so

$$\sigma^p_{\rm iso}(A)=\tfrac23(7.792-12.015)\ \text{ppm}=-2.815\ \text{ppm},$$

the first row of the table. Adding 15.962 ppm gives the total of 13.147 ppm. Adding the diamagnetic part about the centre of mass, 10.622 ppm, gives the wrong 7.807 ppm of the opening.

## Why the centre of mass seems to compete

The molecule turns about its centre of mass, which suggests $\sigma^p(C)$ as the measured quantity. That origin can be used, but then the nuclear term changes too. Let $C$ lie at distance $d$ from $A$. In the frame where $C$ is at rest, nucleus $B$ has speed $\omega(R-d)$ instead of $\omega R$, and $e/2m$ times the field per angular velocity is

$$\sigma^p_\perp(C)+\frac{r_e}{2}\frac{Z_B(R-d)}{R^2}
=\sigma^p_\perp(A)+\frac{r_e}{2}\frac{Z_B}{R}+\frac{r_ed}{2}\left(F-\frac{Z_B}{R^2}\right),\tag{7}$$

by (4). The last bracket is proportional to the electric field at $A$. For an exact state, the derivative of the energy with respect to a nuclear position is the expectation value of the derivative of the Hamiltonian, so the force on $A$ is its charge times this field. At equilibrium the force vanishes and $F=Z_B/R^2$. Indeed $0.9/(105.5435\ \mathrm{pm})^2=8.0794\times10^{-5}\ \mathrm{pm^{-2}}$, the value found from the electron density.

Both descriptions then give the same field. With these masses $d=2R/3$, and the nuclear term in (7) is one third of 12.015 ppm, or 4.005 ppm. The paramagnetic part becomes $\tfrac23(7.792-4.005)=2.525$ ppm, and with the diamagnetic 10.622 ppm the total is again 13.147 ppm. Even spin-rotation data fix a paramagnetic part only together with a convention for the nuclear term. The origin at $N$ is the one that goes with (6), where the nuclear term contains charges and distances but no masses.

Away from equilibrium the two frames disagree about the magnetic field. At $R=137.6$ pm the field per angular velocity is $6.593\times10^{-17}$ T s in the frame of $A$ and $8.069\times10^{-17}$ T s in that of the centre of mass. The difference is the term $-\mathbf v_N\times\mathbf E/c^2$, by which the magnetic field changes on passing to the frame of a nucleus moving through an electric field $\mathbf E$. Equation (6) is meant for the equilibrium geometry. A measured spin-rotation constant is an average over a vibrational and rotational state, so it has to be corrected to the equilibrium geometry before (6) is used, and the resulting shielding has to be averaged again for comparison with an NMR measurement. A nucleus under a net force is accelerated already at zeroth order in $\boldsymbol\omega$, and the argument that led to (6) no longer applies.
